# How an assumed prefactor shifts the barrier inferred from hydrogen desorption: verification in Python

```python
# RESULT UNDER TEST
# First-order desorption on a linear temperature ramp:
#   d(theta)/dt = -nu * exp(-E / (kB T)) * theta,   T rises at rate beta.
# With the peak temperature Tp held fixed, a tenfold larger assumed prefactor nu
# raises the inferred barrier E by kB*Tp*(ln 10 - ln(E_new/E_old)),
# about 0.15 eV for Tp = 800 K and E near 2.5 eV.
# Symbols: theta coverage, nu prefactor (1/s), E barrier (eV), beta ramp (K/s),
#          kB Boltzmann constant (eV/K), x = E/(kB Tp).
# Independent road: integrate the rate equation, locate the maximum of the
# desorption rate, and search for the barrier that puts it at Tp.
import math
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import lambertw

kB = constants.k / constants.e
hartree_eV = constants.physical_constants["Hartree energy in eV"][0]


def simulate(loss_rate, beta, theta0, T_start, step=0.2):
    """Runge-Kutta integration of d(theta)/dT = -loss_rate/beta past the peak."""
    T, theta, best = T_start, theta0, 0.0
    temperatures, rates = [], []
    h = step / beta
    while True:
        r1 = loss_rate(theta, T)
        temperatures.append(T)
        rates.append(r1)
        best = max(best, r1)
        if r1 < 0.5 * best:
            return np.array(temperatures), np.array(rates)
        r2 = loss_rate(theta - 0.5 * h * r1, T + 0.5 * step)
        r3 = loss_rate(theta - 0.5 * h * r2, T + 0.5 * step)
        r4 = loss_rate(theta - h * r3, T + step)
        theta -= h * (r1 + 2 * r2 + 2 * r3 + r4) / 6
        T += step


def peak_position(temperatures, signal):
    """Maximum of a parabola through the logarithms of the three top points."""
    i = int(np.argmax(signal))
    a, b, c = np.log(signal[i - 1:i + 2])
    step = temperatures[1] - temperatures[0]
    return temperatures[i] + 0.5 * step * (a - c) / (a - 2 * b + c)


def start_temperature(E):
    return E / (60 * kB)   # desorption is still negligible here


def first_order_peak(E, nu, beta, theta0=1.0, step=0.2):
    def loss(theta, T):
        return nu * math.exp(-E / (kB * T)) * theta
    return peak_position(*simulate(loss, beta, theta0, start_temperature(E), step))


def barrier_by_search(nu, beta, Tp):
    """Barrier whose simulated peak falls at Tp; no peak formula is used."""
    return brentq(lambda E: first_order_peak(E, nu, beta) - Tp,
                  20 * kB * Tp, 50 * kB * Tp, xtol=1e-9)


def barrier_by_formula(nu, beta, Tp):
    return kB * Tp * lambertw(nu * Tp / beta).real


# ---- example inputs: round model values
Tp, beta, nu = 800.0, 5.0, 1e15
kT = kB * Tp

# ---- inferred barriers for four assumed prefactors
prefactors = [1e13, 1e14, 1e15, 1e16]
searched = [barrier_by_search(n, beta, Tp) for n in prefactors]
for n, E_found in zip(prefactors, searched):
    assert abs(E_found - barrier_by_formula(n, beta, Tp)) < 1e-5
E, E_new = searched[2], searched[3]
x = E / kT
delta = E_new - E
delta_down = E - searched[1]
slope = kT * x / (1 + x)
x_new = E_new / kT
slope_new = kT * x_new / (1 + x_new)
assert abs(delta - kT * (math.log(10) - math.log(E_new / E))) < 1e-5
assert slope * math.log(10) < delta < slope_new * math.log(10)
assert 0.145 < delta < 0.16 and 0.145 < delta_down < 0.16
assert abs(E - 2.5) < 0.05

# ---- local sensitivity, and its scaling with the peak temperature
for T_test in (400.0, 800.0):
    up = barrier_by_search(nu * math.exp(0.5), beta, T_test)
    down = barrier_by_search(nu * math.exp(-0.5), beta, T_test)
    x_test = barrier_by_search(nu, beta, T_test) / (kB * T_test)
    predicted = kB * T_test * x_test / (1 + x_test)
    assert abs((up - down) / predicted - 1) < 5e-4
delta_400 = barrier_by_search(10 * nu, beta, 400.0) - barrier_by_search(nu, beta, 400.0)
assert abs(delta_400 / delta - 0.5) < 0.01

# ---- single maximum, independence of initial coverage, step convergence
temps, rates = simulate(lambda th, T: nu * math.exp(-E / (kB * T)) * th,
                        beta, 1.0, start_temperature(E))
assert np.count_nonzero(np.diff(np.sign(np.diff(rates)))) == 1
peak_full = first_order_peak(E, nu, beta, 1.0)
peak_tenth = first_order_peak(E, nu, beta, 0.1)
assert abs(peak_full - peak_tenth) < 1e-3
step_shift = first_order_peak(E, nu, beta, step=0.1) - peak_full
assert abs(step_shift) < 2e-3

# ---- compensation in the rate constant
def rate_ratio(T):
    return 10 * math.exp(-delta / (kB * T))


assert abs(rate_ratio(Tp) - E_new / E) < 1e-3
T_equal = delta / (kB * math.log(10))
assert abs(T_equal - Tp * (1 - math.log(E_new / E) / math.log(10))) < 0.05
barrier_only_factor = math.exp(delta / kT)
assert 9 < barrier_only_factor < 10

# ---- sensitivity to the peak temperature and to the heating rate
dE_dT = (barrier_by_search(nu, beta, 805.0) - barrier_by_search(nu, beta, 795.0)) / 10
assert abs(dE_dT / (kB * x * (x + 2) / (x + 1)) - 1) < 1e-3
ramp_error = barrier_by_search(nu, 1.1 * beta, Tp) - E
assert abs(ramp_error + slope * math.log(1.1)) < 1e-4
factor_two = barrier_by_search(2 * nu, beta, Tp) - E
assert abs(factor_two - slope * math.log(2)) < 2e-4

# ---- a second heating rate replaces the assumed prefactor
beta_slow = 0.5
slow_peak = first_order_peak(E, nu, beta_slow)
slow_peak_new = first_order_peak(E_new, 10 * nu, beta_slow)
E_two_rates = (kB * math.log((beta / peak_full**2) / (beta_slow / slow_peak**2))
               / (1 / slow_peak - 1 / peak_full))
assert abs(E_two_rates - E) < 1e-3
assert slow_peak_new > slow_peak

# ---- neglected effects: simulate with the effect, read with the simple formula
def arrhenius(T, barrier=E):
    return nu * math.exp(-barrier / (kB * T))


def misreading(loss, theta0):
    T_seen = peak_position(*simulate(loss, beta, theta0, start_temperature(E)))
    return T_seen, barrier_by_formula(nu, beta, T_seen) - E


def second_order(theta, T):
    return arrhenius(T) * theta**2


pair_energy = 0.25   # eV, rough gain when two atoms share one dimer


def doubly_occupied(theta, q):
    """Fraction of dimers holding two atoms; q = exp(pair_energy/(kB T))."""
    s = theta * (1 - theta)
    return theta - 2 * s / (1 + math.sqrt(1 + 4 * (q - 1) * s))


for activity in (0.01, 0.3, 5.0):   # check against explicit Boltzmann weights
    for q in (1.5, 40.0):
        weights = np.array([1.0, 2 * activity, q * activity**2])
        weights /= weights.sum()
        coverage = 0.5 * weights[1] + weights[2]
        assert abs(doubly_occupied(coverage, q) - weights[2]) < 1e-12


def paired(theta, T):
    return arrhenius(T) * doubly_occupied(theta, math.exp(pair_energy / (kB * T)))


repulsion = 0.05     # eV, barrier lowering at full coverage


def repelled(theta, T):
    return arrhenius(T, E - repulsion * theta) * theta


def linear_prefactor(theta, T):
    return arrhenius(T) * (T / Tp) * theta


T_second_full, second_full = misreading(second_order, 1.0)
T_second_tenth, second_tenth = misreading(second_order, 0.1)
T_pair_full, pair_full = misreading(paired, 1.0)
T_pair_tenth, pair_tenth = misreading(paired, 0.1)
T_repelled, repelled_shift = misreading(repelled, 1.0)
T_linear, linear_shift = misreading(linear_prefactor, 1.0)
assert abs(second_full) < 0.01 and 0.14 < second_tenth < 0.18
assert 0 < pair_full < pair_tenth < second_tenth
assert -repulsion < repelled_shift < 0
assert 0 < linear_shift < 0.005

pump_time = 0.5      # s, time constant of the vacuum chamber
lag = beta * pump_time
memory = math.exp(-(temps[1] - temps[0]) / lag)
pressure = np.empty_like(rates)
pressure[0] = rates[0]
for i in range(1, len(rates)):
    pressure[i] = memory * pressure[i - 1] + (1 - memory) * 0.5 * (rates[i] + rates[i - 1])
lag_shift = peak_position(temps, pressure) - peak_full
# the lag equals beta*pump_time only to first order, hence the 15 % tolerance
assert abs(lag_shift / lag - 1) < 0.15
lag_error = barrier_by_formula(nu, beta, peak_full + lag_shift) - E

# ---- output
print(f"peak temperature Tp: {Tp:.0f} K")
print(f"heating rate beta: {beta:.1f} K/s")
print(f"reference prefactor nu: {nu:.0e} 1/s")
print(f"kB: {kB:.6e} eV/K")
print(f"kB*Tp: {kT:.5f} eV")
print(f"kB*Tp*ln10: {kT * math.log(10):.4f} eV")
for n, E_found in zip(prefactors, searched):
    print(f"barrier for nu = {n:.0e} 1/s: {E_found:.4f} eV")
print(f"x = E/(kB*Tp) at reference: {x:.3f}")
print(f"factor x/(1+x): {x / (1 + x):.4f}")
print(f"slope dE/dln(nu): {slope:.5f} eV")
print(f"slope times ln10: {slope * math.log(10):.4f} eV")
print(f"barrier change, nu times 10: {delta:.4f} eV")
print(f"same in hartree: {delta / hartree_eV:.5f} Ha")
print(f"barrier change, nu over 10: {-delta_down:.4f} eV")
print(f"relative change, nu times 10: {100 * delta / E:.2f} %")
print(f"barrier span, nu 1e13 to 1e16: {searched[3] - searched[0]:.4f} eV")
print(f"change for tenfold nu at Tp = 400 K: {delta_400:.4f} eV")
print(f"peak shift on halving step 0.2 K: {step_shift:.1e} K")
print(f"peak shift, coverage 1 to 0.1: {peak_tenth - peak_full:.1e} K")
for T in (600.0, 700.0, 800.0, 900.0, 1000.0):
    print(f"rate ratio new/old pair at {T:.0f} K: {rate_ratio(T):.3f}")
print(f"temperature of equal rates: {T_equal:.1f} K")
print(f"rate factor, barrier alone changed, 800 K: {barrier_only_factor:.2f}")
print(f"slope dE/dTp: {1000 * dE_dT:.3f} meV/K")
print(f"barrier error for +10 K in Tp: {10 * dE_dT:.4f} eV")
print(f"barrier error for +10 % in beta: {ramp_error:.4f} eV")
print(f"barrier change for nu times 2: {factor_two:.4f} eV")
print(f"slow heating rate: {beta_slow:.1f} K/s")
print(f"slow peak, reference pair: {slow_peak:.2f} K")
print(f"slow peak, tenfold-nu pair: {slow_peak_new:.2f} K")
print(f"difference of slow peaks: {slow_peak_new - slow_peak:.2f} K")
print(f"barrier from two heating rates: {E_two_rates:.4f} eV")
print(f"second order, coverage 1: {T_second_full:.1f} K, {second_full:+.4f} eV")
print(f"second order, coverage 0.1: {T_second_tenth:.1f} K, {second_tenth:+.4f} eV")
print(f"pairing energy: {pair_energy:.2f} eV")
print(f"pairing, coverage 1: {T_pair_full:.1f} K, {pair_full:+.4f} eV")
print(f"pairing, coverage 0.1: {T_pair_tenth:.1f} K, {pair_tenth:+.4f} eV")
print(f"barrier lowering at full coverage: {repulsion:.2f} eV")
print(f"coverage-dependent barrier: {T_repelled:.1f} K, {repelled_shift:+.4f} eV")
print(f"prefactor linear in T: {T_linear:.1f} K, {linear_shift:+.4f} eV")
print(f"pump time constant: {pump_time:.1f} s")
print(f"pumping lag: {lag_shift:+.2f} K, {lag_error:+.4f} eV")
print("done: every assertion held")
```

It prints:

```
peak temperature Tp: 800 K
heating rate beta: 5.0 K/s
reference prefactor nu: 1e+15 1/s
kB: 8.617333e-05 eV/K
kB*Tp: 0.06894 eV
kB*Tp*ln10: 0.1587 eV
barrier for nu = 1e+13 1/s: 2.1755 eV
barrier for nu = 1e+14 1/s: 2.3295 eV
barrier for nu = 1e+15 1/s: 2.4838 eV
barrier for nu = 1e+16 1/s: 2.6384 eV
x = E/(kB*Tp) at reference: 36.030
factor x/(1+x): 0.9730
slope dE/dln(nu): 0.06708 eV
slope times ln10: 0.1545 eV
barrier change, nu times 10: 0.1546 eV
same in hartree: 0.00568 Ha
barrier change, nu over 10: -0.1543 eV
relative change, nu times 10: 6.22 %
barrier span, nu 1e13 to 1e16: 0.4629 eV
change for tenfold nu at Tp = 400 K: 0.0773 eV
peak shift on halving step 0.2 K: 2.0e-04 K
peak shift, coverage 1 to 0.1: 5.7e-13 K
rate ratio new/old pair at 600 K: 0.503
rate ratio new/old pair at 700 K: 0.771
rate ratio new/old pair at 800 K: 1.062
rate ratio new/old pair at 900 K: 1.363
rate ratio new/old pair at 1000 K: 1.663
temperature of equal rates: 779.0 K
rate factor, barrier alone changed, 800 K: 9.41
slope dE/dTp: 3.189 meV/K
barrier error for +10 K in Tp: 0.0319 eV
barrier error for +10 % in beta: -0.0064 eV
barrier change for nu times 2: 0.0465 eV
slow heating rate: 0.5 K/s
slow peak, reference pair: 754.26 K
slow peak, tenfold-nu pair: 756.68 K
difference of slow peaks: 2.42 K
barrier from two heating rates: 2.4838 eV
second order, coverage 1: 798.9 K, -0.0033 eV
second order, coverage 0.1: 850.2 K, +0.1602 eV
pairing energy: 0.25 eV
pairing, coverage 1: 800.4 K, +0.0013 eV
pairing, coverage 0.1: 808.0 K, +0.0256 eV
barrier lowering at full coverage: 0.05 eV
coverage-dependent barrier: 787.9 K, -0.0387 eV
prefactor linear in T: 800.6 K, +0.0018 eV
pump time constant: 0.5 s
pumping lag: +2.36 K, +0.0075 eV
done: every assertion held
```
